# Symmetry zeros and true instabilities in the Hartree–Fock orbital Hessian, part 1

(Sections cited here and not found follow in the second part.)

## The argument under review

The manuscript, an imagined one, studies stretched HCl at the Hartree–Fock level in the 6-31G basis. At $R=2.3$ Å it converges a spin-unrestricted (UHF) determinant that lies 1.53 eV below the restricted (RHF) one, and it then diagonalizes the orbital Hessian in the generalized (GHF) space, where each orbital may mix the two spin components with complex coefficients. Two eigenvalues vanish to numerical precision. The manuscript reasons in four steps.

1. Positive eigenvalues mean stability and negative ones instability. Eigenvalues are continuous in $R$, so a zero is the border between the two cases and the state is about to collapse.
2. In a slightly less converged run the eigenvalue is about $-4\times10^{-6}\,E_h$, which is read as the onset of the collapse.
3. Along the eigenvector the energy rises as the fourth power of the step, as it does at a bifurcation. A symmetry direction would be flat, so symmetry is said to be excluded.
4. A noncollinear state of a three-site Hubbard ring has three zeros and is called still more fragile.

The conclusion does not follow. The first step is right for a zero that is crossed and wrong for a zero that is enforced. The two zeros of the UHF state and the three of the noncollinear state are enforced by the spin-rotation symmetry that these determinants break, and the observations in steps 2 and 3 are consequences of that symmetry. A true incipient zero does exist on the HCl curve, at a different bond length and in a different determinant. The 6-31G and Hubbard numbers below come from the numerical check; values quoted for other basis sets indicate how far the molecular numbers depend on the basis.

## Conventions and the Hessian

The Hamiltonian is spin-free unless stated otherwise. The basis is a finite orthonormal set of spatial functions times the two spin functions. The reference determinant has occupied spin orbitals $i,j$ and virtual ones $a,b$, and in its own orbital basis its density matrix is $P_0=\mathrm{diag}(1_o,0_v)$. Nearby determinants are $P=e^{K}P_0e^{-K}$ with

$$K=\begin{pmatrix}0&-\kappa^\dagger\\ \kappa&0\end{pmatrix},$$

where $\kappa_{ai}$ is a complex virtual–occupied matrix and the blocks are ordered (occupied, virtual). Rotations within the occupied or within the virtual space leave $P_0$ unchanged and are not coordinates. The real coordinates are $z=(\operatorname{Re}\kappa,\operatorname{Im}\kappa)$, the inner product of two such vectors is $x\cdot y=\operatorname{Re}\operatorname{tr}(x^\dagger y)$, and the gradient and Hessian are defined by $E=E_0+g\cdot z+\tfrac12 z^{T}Hz+\dots$

The expansion $P=P_0+[K,P_0]+\tfrac12[K,[K,P_0]]+\dots$ needs two commutators. The product $KP_0$ keeps the occupied columns of $K$ and $P_0K$ keeps its occupied rows, so

$$P_1=[K,P_0]=\begin{pmatrix}0&\kappa^\dagger\\ \kappa&0\end{pmatrix}.$$

Block multiplication gives $KP_1=\mathrm{diag}(-\kappa^\dagger\kappa,\ \kappa\kappa^\dagger)$ and $P_1K=\mathrm{diag}(\kappa^\dagger\kappa,\ -\kappa\kappa^\dagger)$, so

$$P_2=\tfrac12[K,P_1]=\begin{pmatrix}-\kappa^\dagger\kappa&0\\0&\kappa\kappa^\dagger\end{pmatrix}.$$

The energy $E=\sum h_{pr}P_{rp}+\tfrac12\sum\langle pq\|rs\rangle P_{rp}P_{sq}$ is quadratic in $P$. With $F_{pr}=h_{pr}+\sum\langle pq\|rs\rangle (P_0)_{sq}$ and the symmetry $\langle pq\|rs\rangle=\langle qp\|sr\rangle$, which makes the two cross terms equal, a change $\delta$ of $P$ gives exactly

$$E=E_0+\operatorname{tr}(F\delta)+\tfrac12\sum\langle pq\|rs\rangle\,\delta_{rp}\delta_{sq}.$$

At first order $\operatorname{tr}(FP_1)=\sum_{ai}(F_{ia}\kappa_{ai}+F_{ai}\kappa_{ai}^*)=2\operatorname{Re}\sum F_{ai}^*\kappa_{ai}$, because $F$ is Hermitian. In the inner product above the gradient is therefore the matrix $g=2F_{vo}$.

At second order there are two contributions. The first is

$$\operatorname{tr}(FP_2)=\sum\kappa_{ai}^*F_{ab}\kappa_{bi}-\sum\kappa_{ai}^*F_{ji}\kappa_{aj}.$$

Since $P_2$ is block diagonal, $F_{vo}$ does not enter, and the result holds at a non-stationary determinant too. The second is the two-electron term with $\delta=P_1$, whose elements are $\delta_{ai}=\kappa_{ai}$ and $\delta_{ia}=\kappa_{ai}^*$. The choice $(r,p)=(i,a)$, $(s,q)=(b,j)$ gives $\tfrac12\langle aj\|ib\rangle\kappa_{ai}^*\kappa_{bj}$, and the choice with the two factors exchanged gives the same, which removes the $\tfrac12$. The choice $(r,p)=(i,a)$, $(s,q)=(j,b)$ gives $\tfrac12\langle ab\|ij\rangle\kappa_{ai}^*\kappa_{bj}^*$, and the last choice is its complex conjugate, so these two add to a real part. Hence

$$E_2=\kappa^\dagger A\kappa+\operatorname{Re}(\kappa^\dagger B\kappa^*),$$
$$A_{ai,bj}=F_{ab}\delta_{ij}-\delta_{ab}F_{ji}+\langle aj\|ib\rangle,\qquad B_{ai,bj}=\langle ab\|ij\rangle .$$

$A$ is Hermitian and $B$ is symmetric. Write $\kappa=x+iy$, $A=A'+iA''$, $B=B'+iB''$, with $A''$ antisymmetric and the other three symmetric. Then $\kappa^\dagger A\kappa=x^TA'x+y^TA'y-x^TA''y+y^TA''x=x^TA'x+y^TA'y-2x^TA''y$. The product $(x-iy)^TB(x-iy)$ has real part $x^TB'x-y^TB'y+2x^TB''y$. Matching to $\tfrac12z^THz$ gives

$$H=2\begin{pmatrix}A'+B'&B''-A''\\ A''+B''&A'-B'\end{pmatrix}.$$

With this normalization the eigenvalues of $H$ for real orbitals are twice those of $A+B$ and $A-B$. For HCl, with 18 occupied and 12 virtual spin orbitals, the dimension is $2\times18\times12=432$. The formula was tested at a random complex non-stationary determinant, where the finite-difference curvature of the energy along a random direction and $u^THu$ are both $30.80471\,E_h$.

## Why the zeros are enforced

Let $s_k=\tfrac12\sigma_k\otimes1$ be the one-electron spin matrices and $G_k=-is_k$ the anti-Hermitian generators. The unitary $e^{\theta G}$, with $G$ a real combination of the $G_k$, applies the same $2\times2$ unitary matrix to the spin components of every orbital. A spin-free $h$ commutes with it. In a two-electron integral the spin enters only through sums $\sum_\sigma\phi_p^*(\mathbf r\sigma)\phi_r(\mathbf r\sigma)$, which a common unitary matrix leaves unchanged. So for every determinant

$$E[e^{\theta G}Pe^{-\theta G}]=E[P].$$

In the orbital basis of the reference, split $G$ into its virtual–occupied block $v=G_{vo}$ (with $G_{ov}=-v^\dagger$) and its diagonal blocks $D_{oo}$, $D_{vv}$, both anti-Hermitian. The rotation moves $P$ with velocity $dP/d\theta=[G,P]$, whose virtual–occupied block is

$$[G,P]_{vo}=vP_{oo}+D_{vv}P_{vo}-P_{vo}D_{oo}-P_{vv}v .$$

From the expansion above, $P_{oo}=1+O(\kappa^2)$, $P_{vv}=O(\kappa^2)$ and $P_{vo}=\kappa+O(\kappa^3)$, the last because $P_2$ has no off-diagonal block. The left side is then $d\kappa/d\theta$ up to $O(\kappa^2)$, and the velocity in the coordinates is

$$V(\kappa)=v+\mathrm{ad}_D\kappa+O(\kappa^2),\qquad \mathrm{ad}_D\kappa=D_{vv}\kappa-\kappa D_{oo}.$$

Invariance says $\nabla E(z)\cdot V(z)=0$ for every $z$ near the origin. Insert $\nabla E=g+Hz+O(z^2)$. The constant term gives $g\cdot v=0$. The linear term gives $z\cdot Hv+g\cdot\mathrm{ad}_Dz=0$ for all $z$. The map $\mathrm{ad}_D$ is antisymmetric: $\operatorname{tr}(x^\dagger D_{vv}y)=\operatorname{tr}((D_{vv}^\dagger x)^\dagger y)=-\operatorname{tr}((D_{vv}x)^\dagger y)$, and by cyclicity $\operatorname{tr}(x^\dagger yD_{oo})=\operatorname{tr}((xD_{oo}^\dagger)^\dagger y)=-\operatorname{tr}((xD_{oo})^\dagger y)$, so $x\cdot\mathrm{ad}_Dy=-\mathrm{ad}_Dx\cdot y$. The linear condition becomes $z\cdot(Hv-\mathrm{ad}_Dg)=0$, that is

$$Hv=\mathrm{ad}_D\,g. \tag{1}$$

Equation (1) holds at any determinant. At a stationary one $g=0$ and $Hv=0$: either $v=0$, in which case the determinant is invariant under the rotation, or $v$ is an exact null vector. The derivation used only smoothness and invariance of $E$, so the zero is present at every bond length, in every basis and for every interaction strength at which the symmetry stays broken. It cannot move to a negative value under a change of a parameter that respects the symmetry. This is where step 1 of the manuscript fails: continuity allows an eigenvalue to stay at zero over a whole interval.

The test of (1) is sharper away from stationarity, where both sides are large. At the random determinant, for $G_z$, $|Hv|=16.60\,E_h$, while the largest component of $Hv-\mathrm{ad}_Dg$ is at the level of rounding error. The program asserts a bound of $10^{-9}\,E_h$ for all three generators.

These null vectors are called Goldstone modes by analogy with extended systems. In a finite molecule they are a property of the mean-field energy surface: an exact eigenstate can be chosen with good total spin, and the continuous family of degenerate determinants has no counterpart beyond the orientations of a spin multiplet.

## How many zeros

The three vectors $v_k=-i(s_k)_{vo}$ span a space whose dimension is the rank of their Gram matrix,

$$\Gamma_{kl}=v_k\cdot v_l=\operatorname{Re}\sum_{ai}(s_k)_{ia}(s_l)_{ai}.$$

This matrix has a physical meaning. The many-electron operator $\hat S_l$ acting on the determinant $\Phi$ gives $\langle\hat S_l\rangle\Phi+\sum_{ai}(s_l)_{ai}\Phi_i^a$, since a one-electron operator reaches only single excitations. Taking the overlap with $\hat S_k\Phi$ gives $\langle\hat S_k\hat S_l\rangle=\langle\hat S_k\rangle\langle\hat S_l\rangle+\sum(s_k)_{ia}(s_l)_{ai}$, so

$$\Gamma_{kl}=\operatorname{Re}\langle\hat S_k\hat S_l\rangle-\langle\hat S_k\rangle\langle\hat S_l\rangle ,$$

the covariance matrix of the total spin.

A real vector $\mathbf n$ is a null vector of the positive semidefinite $\Gamma$ when $\mathbf n^T\Gamma\mathbf n=|(\mathbf n\cdot\mathbf s)_{vo}|^2=0$. For any matrix $X$ the commutator $[X,P_0]$ has blocks $X_{vo}$ and $-X_{ov}$ and nothing else, so the condition is $[\mathbf n\cdot\mathbf s,P_0]=0$. If $\mathbf n$ and $\mathbf m$ both satisfy it, the Jacobi identity $[[X,Y],P_0]=[X,[Y,P_0]]-[Y,[X,P_0]]$ shows that $[\mathbf n\cdot\mathbf s,\mathbf m\cdot\mathbf s]=i(\mathbf n\times\mathbf m)\cdot\mathbf s$ commutes with $P_0$ as well. Two independent null vectors therefore bring a third, and the null space has dimension 3, 1 or 0.

- Dimension 3, rank 0. Commuting with $s_z$ removes the spin-off-diagonal blocks of $P$, and commuting with $s_x$ then forces $P_{\alpha\alpha}=P_{\beta\beta}$. This is RHF, which has no spin zero.
- Dimension 1, rank 2. With the axis called $z$, $P$ is spin diagonal and $P_{\alpha\alpha}\ne P_{\beta\beta}$. This is collinear UHF. The two zeros tilt the axis, and the rotation about the axis does nothing.
- Dimension 0, rank 3. No axis is conserved. All three rotations move the state. This includes the states with noncollinear magnetization, coplanar or not. The classification refers to the density matrix $P$ and not to the local spin density: with complex orbitals a time-reversal-invariant determinant has no spin density anywhere and can still have rank 3, or rank 2 when $P_{\beta\beta}=P_{\alpha\alpha}^*\neq P_{\alpha\alpha}$.

Rank 1 cannot occur. The rank is a lower bound on the number of zeros of $H$: other broken symmetries, or a true crossing, add to it.

For UHF the matrix is known in closed form. Since $v_z=0$, the third row and column vanish. $\Phi$ is an eigenstate of $\hat S_z$ with eigenvalue $M$, so $\langle\hat S_\pm\rangle=\langle\hat S_\pm^2\rangle=0$. With $\hat S_x=(\hat S_++\hat S_-)/2$ and $\hat S_y=(\hat S_+-\hat S_-)/2i$, both $\langle\hat S_x^2\rangle$ and $\langle\hat S_y^2\rangle$ equal $\tfrac14\langle\hat S_+\hat S_-+\hat S_-\hat S_+\rangle$, and the symmetrized product $\hat S_x\hat S_y+\hat S_y\hat S_x=(\hat S_+^2-\hat S_-^2)/2i$ has zero mean. From $\langle\hat S^2\rangle=M^2+\Gamma_{xx}+\Gamma_{yy}$,

$$\Gamma_{xx}=\Gamma_{yy}=\tfrac12\left(\langle\hat S^2\rangle-M^2\right).$$

An independent value of $\langle\hat S^2\rangle$ follows from $\hat S^2=\hat S_-\hat S_++\hat S_z^2+\hat S_z$. The norm $|\hat S_+\Phi|^2$ sums $|\langle a|j\rangle|^2$ over the spatial parts of occupied $\beta$ orbitals $j$ and virtual $\alpha$ orbitals $a$. Completeness of the $\alpha$ orbitals in the basis turns it into $N_\beta-O$, with $O=\sum_{ij}|\langle i_\alpha|j_\beta\rangle|^2$ over occupied pairs, so $\langle\hat S^2\rangle=M(M+1)+N_\beta-O$.

For HCl at 2.3 Å, $E_{\rm RHF}=-459.891824\,E_h$ and $E_{\rm UHF}=-459.948196\,E_h$, a lowering of $0.056372\,E_h=1.534$ eV. (These are 6-31G values: in cc-pVDZ and cc-pVTZ the lowering is 1.57 and 1.56 eV and $\langle\hat S^2\rangle$ is 0.850 and 0.854.) With $M=0$ and $\langle\hat S^2\rangle=0.84163$ the formula gives $0.84163/2=0.4208$, and the Gram matrix has $\Gamma_{xx}=\Gamma_{yy}=0.4208$ and $\Gamma_{zz}$ zero to rounding. $H$ has exactly two eigenvalues below the threshold $10^{-7}\,E_h$ in magnitude, the vector $v_x$ lies in their span with weight 1.00000000, and the third eigenvalue is $+0.0393\,E_h$. At 2.6 Å, $\langle\hat S^2\rangle=0.93726$, $\Gamma_{xx}=0.93726/2=0.46863$, there are again two zeros, and the third eigenvalue is $+0.0166\,E_h$. The printed sizes of the zeros, near $10^{-14}$ and $10^{-12}\,E_h$, reflect rounding and residual gradient and are not values of anything. Two zeros are also found at 0.005 and 0.01 Å beyond the point where UHF appears. An eigenvalue that is zero at four bond lengths spread over about 0.9 Å is not passing through zero.

The state at 2.3 Å is a local minimum in the full GHF space, up to its own rotated copies. Consider the map that takes two tilt angles and a vector $y$ orthogonal to $v_x,v_y$, displaces the reference by $y$ and then rotates by the angles. Its derivative at the origin covers $\mathrm{span}(v_x,v_y)$ and the complement, so it is invertible, and by the inverse function theorem every nearby determinant is a rotated copy of one displaced by some $y$. Its energy is $E_0+\tfrac12y^THy+O(y^3)$, which exceeds $E_0$ for small $y\neq0$ because $H$ is positive definite on the complement. Stability is decided by the third eigenvalue. That eigenvalue falls between 2.3 and 2.6 Å and is the one worth following. In 6-31G it is a degenerate pair with further modes just above it ($0.0397\,E_h$ at 2.3 Å), and it stays positive out to 3.5 Å. It depends strongly on the basis: in cc-pVDZ the lowest nonzero eigenvalue is fourfold, $+0.0236\,E_h$ at 2.3 Å, $+0.0026\,E_h$ at 2.6 Å and $-0.0075\,E_h$ at 3.0 Å, so in that basis the UHF state does become unstable on further stretching, through these modes, while the two spin zeros stay at zero. No orbital character is assigned to these modes here.

The count also depends on which rotations are admitted. For real orbitals $A''=B''=0$ and $H$ splits into a real block $2(A+B)$ and an imaginary block $2(A-B)$. The generator $G_y=-\tfrac i2\sigma_y=\tfrac12\begin{pmatrix}0&-1\\1&0\end{pmatrix}$ is real, while $G_x$ and $G_z$ are purely imaginary. So $v_y$ lies in the real block and $v_x,v_z$ in the imaginary block. A collinear state along $z$ has one zero in each block, and a state coplanar in the $xz$ plane has one real and two imaginary zeros. An analysis confined to real GHF rotations sees one spin zero in both cases. The real spin-conserving rotations of UHF contain no spin zero, since $v_x$ and $v_y$ flip the spin. The program asserts the split $(1,1,0)$ for the real, imaginary and real spin-conserving blocks at both bond lengths.

## The small negative eigenvalue of step 2

Equation (1) predicts what happens at an imperfectly converged determinant. Contract it with $v$ and use the antisymmetry:

$$v^THv=v\cdot\mathrm{ad}_Dg=-g\cdot w,\qquad w=\mathrm{ad}_Dv .$$

The Rayleigh quotient $-g\cdot w/|v|^2$ equals the small eigenvalue up to second order in $g$. To see this, write the unit vector $\hat v$ as a part in the space of the small eigenvalues plus a part $y$ in the space of eigenvalues above a gap $\Delta$. Then $\Delta|y|\le|Hy|\le|H\hat v|=O(g)$, so $|y|=O(g/\Delta)$ and $y^THy\le|Hy||y|=O(g^2/\Delta)$. If the unconverged determinant is still collinear, a rotation about $z$ leaves it unchanged and turns $v_x$ into $v_y$, so the two small eigenvalues are equal to a common $\lambda$, and

$$\lambda=-\frac{g\cdot w}{|v|^2}+O(g^2/\Delta).$$

The shift is linear in the gradient and has either sign. For $G_y$ at a collinear state, both $D$ and $v$ flip the spin, so $w$ conserves it. An ordinary convergence error inside the UHF space therefore produces the shift, although the affected eigenvector lies outside that space.

Displace the converged state by $\varepsilon w/|w|$. Then $g=\varepsilon Hw/|w|$ to first order and $\lambda\approx-\varepsilon\,w^THw/(|w|\,\Gamma_{yy})$. At 2.3 Å the program gives $w^THw/8=0.005111\,E_h$ and $|w|=0.25919$, so $w^THw=0.04089\,E_h$ and

$$\lambda\approx-\varepsilon\,\frac{0.04089}{0.25919\times0.42081}\,E_h=-0.3749\,\varepsilon\,E_h .$$

For $\varepsilon=10^{-5}$ this is $-3.749\times10^{-6}\,E_h$, and diagonalization gives $-3.7487\times10^{-6}\,E_h$ at a gradient norm of $7.0\times10^{-6}\,E_h$. Doubling the displacement gives $-7.4977\times10^{-6}\,E_h$ and reversing it gives $+3.7485\times10^{-6}\,E_h$. For this displacement the eigenvalue is about half the gradient norm. For another direction of $g$ the ratio differs, and to first order it is bounded by $|\lambda|\le|g|\,|w|/\Gamma_{yy}=(0.25919/0.42081)\,|g|\approx0.62\,|g|$. A negative eigenvalue of the size cited in step 2 is thus reproduced by a residual gradient of order $10^{-5}\,E_h$, with no instability. An eigenvalue comparable with $|g|$ carries no information about stability until the calculation is converged further.

The two zeros of the stretched HCl state are enforced by broken spin-rotation symmetry, and a small negative eigenvalue like that of step 2 can arise from incomplete convergence alone. It remains to explain the quartic rise of step 3, locate the true incipient zero, examine extra and lifted zeros, and treat the noncollinear state of step 4.
